# Averages needed to measure device noise by two-channel cross-correlation: verification in Python

```python
"""Two-channel cross-correlation of noise: number of averages needed.

Result under test: channels X1 = D + N1 and X2 = D + N2 share the device
noise D (power S). Independent amplifier noises have powers a1*S and a2*S.
The mean of Re(X1 X2*) over M independent segments has relative standard
deviation eps when
    M = ((1 + a1)*(1 + a2) + 1) / (2*eps**2)
at a Fourier bin strictly between zero and the Nyquist frequency.
For a1 = a2 = 100 and eps = 0.1 this is about 510000.
Example: thermal noise of a silicon MOSFET channel at zero drain bias.
"""
import numpy as np
from scipy import constants as const
from scipy.fft import rfft
from scipy.integrate import quad, solve_ivp


def averages_needed(a1, a2, eps):
    return ((1 + a1) * (1 + a2) + 1) / (2 * eps**2)


def exact_moments(a1, a2, real_bin=False):
    """Moments from the definition; 3-point Gauss rule is exact to degree 5."""
    nodes, weights = np.polynomial.hermite_e.hermegauss(3)
    weights = weights / weights.sum()
    g = np.meshgrid(*[nodes] * 6, indexing="ij")
    w = np.prod(np.array(np.meshgrid(*[weights] * 6, indexing="ij")), axis=0)
    if real_bin:
        d, n1, n2 = g[0], g[2], g[4]
    else:
        d, n1, n2 = [(g[k] + 1j * g[k + 1]) / np.sqrt(2) for k in (0, 2, 4)]
    x1 = d + np.sqrt(a1) * n1
    x2 = d + np.sqrt(a2) * n2
    z = x1 * np.conj(x2)
    power = np.abs(x1)**2

    def variance(q):
        return np.sum(w * q**2) - np.sum(w * q)**2

    return (np.sum(w * z.real), variance(z.real), variance(z.imag),
            variance(power))


# Exact moments against the derived formulas
ratio, eps = 100.0, 0.1
for a1, a2 in ((ratio, ratio), (3.0, 20.0), (0.0, 0.0)):
    mean, var_re, var_im, var_power = exact_moments(a1, a2)
    assert abs(mean - 1) < 1e-9
    assert np.isclose(var_re / eps**2, averages_needed(a1, a2, eps), rtol=1e-9)
    assert np.isclose(var_im, ((1 + a1) * (1 + a2) - 1) / 2, atol=1e-8)
    assert np.isclose(var_power, (1 + a1)**2, rtol=1e-9)
mean, var_re, var_im, var_power = exact_moments(ratio, ratio)
var_end = exact_moments(ratio, ratio, real_bin=True)[1]
assert np.isclose(var_end, 2 * var_re, rtol=1e-9)
M = round(averages_needed(ratio, ratio, eps))
assert abs(M - 510000) < 1000

# Time-domain simulation with the full number of segments
rng = np.random.default_rng(7)
batches, samples = 100, 128
per_batch = M // batches
batch_mean = np.empty((batches, samples // 2 + 1))
amp = np.float32(np.sqrt(ratio))
for b in range(batches):
    device, noise1, noise2 = (
        rng.standard_normal((per_batch, samples), dtype=np.float32)
        for _ in range(3))
    f1 = rfft(device + amp * noise1, axis=1)
    f2 = rfft(device + amp * noise2, axis=1)
    batch_mean[b] = np.mean((f1 * f2.conj()).real, axis=0,
                            dtype=np.float64) / samples
inner = batch_mean[:, 1:-1]
bins = inner.shape[1]
full = inner.mean(axis=0)
sd_batch = inner.std(ddof=1)
sd_full = np.sqrt(np.mean((full - 1)**2))
sd_end = batch_mean[:, [0, -1]].std(ddof=1)
sd_band = inner.mean(axis=1).std(ddof=1)
inside = np.mean(np.abs(inner - 1) < 1)
# Tolerances are about four standard errors of each sampled quantity
assert abs(sd_batch - np.sqrt(var_re / per_batch)) < 0.04
assert abs(sd_full / eps - 1) < 4 / np.sqrt(2 * bins)
assert abs(full.mean() - 1) < 4 * eps / np.sqrt(bins)
assert abs(sd_end / np.sqrt(2) - 1) < 4 / np.sqrt(4 * batches)
assert abs(sd_band * np.sqrt(bins) - 1) < 4 / np.sqrt(2 * batches)
assert abs(inside - 0.6827) < 0.025

# MOSFET example: rough typical values, SI units inside the program
q, kB, T = const.e, const.k, 300.0
t_ox, width, length = 5e-9, 100e-6, 1e-6
mobility, overdrive = 300e-4, 1.0
c_ox = 3.9 * const.epsilon_0 / t_ox
R = length / (width * mobility * c_ox * overdrive)
test_current = 1e-6
channel = solve_ivp(
    lambda x, v: test_current * length
    / (width * mobility * c_ox * (overdrive - v)),
    (0, 1), [0.0], rtol=1e-9, atol=1e-15)
assert np.isclose(channel.y[0, -1] / test_current, R, rtol=1e-3)
S = 4 * kB * T * R
c_in = 30e-12
pole = 1 / (2 * np.pi * R * c_in)
mean_square = quad(lambda u: 1 / (1 + u * u), 0, np.inf)[0] * S * pole
assert np.isclose(mean_square, kB * T / c_in, rtol=1e-8, atol=0)
e_amp = np.sqrt(ratio * S)
segment_time, frequency, band_bins = 0.01, 1e4, 50
total_time = M * segment_time

# Neglected effects that change the device noise; amplifier held fixed
# Centroid depth of one nm is illustrative; about two nm is likelier here
R_series = 2 * 200e-6 / width
t_extra = 1e-9 * 3.9 / 11.7
R_centroid = R * (1 + t_extra / t_ox)


def M_fixed_amplifier(device_factor):
    a = ratio / device_factor
    return averages_needed(a, a, eps)


M_series = M_fixed_amplifier((R + R_series) / R)
M_centroid = M_fixed_amplifier(R_centroid / R)
M_both = M_fixed_amplifier((R_centroid + R_series) / R)
M_warm = M_fixed_amplifier((T + 10) / T)

# Amplifier current noise, fully coherent and in phase with voltage noise
i_amp, coherence = 10e-15, 1.0
sources = np.diag([S, e_amp**2, e_amp**2, i_amp**2, i_amp**2])
for e_index, i_index in ((1, 3), (2, 4)):
    sources[e_index, i_index] = coherence * e_amp * i_amp
    sources[i_index, e_index] = coherence * e_amp * i_amp
row1 = np.array([1, 1, 0, R, R])
row2 = np.array([1, 0, 1, R, R])
cross = row1 @ sources @ row2
bias_square = 2 * R**2 * i_amp**2 / S
bias_coherent = 2 * R * coherence * e_amp * i_amp / S
assert np.isclose(cross / S - 1, bias_square + bias_coherent,
                  rtol=1e-8, atol=0)

# Residual drain bias, gate tunnelling, oxide field, input capacitance
hooge, v_drain = 1e-4, 1e-3
carriers = c_ox * overdrive * width * length / q
flicker = hooge * v_drain**2 / (carriers * frequency) / S
barrier, mass, v_ox, attempt = 3.1, 0.42 * const.m_e, 1.25, 1e14
exponent = quad(lambda s: 2 * t_ox / const.hbar
                * np.sqrt(2 * mass * q * (barrier - v_ox * s)), 0, 1)[0]
gate_current = q * carriers * attempt * np.exp(-exponent)
gate_noise = 2 * q * gate_current * R**2 / S
rolloff = (frequency / pole)**2
assert max(flicker, gate_noise, rolloff, bias_square) < eps / 10

print(f"Amplifier/device power ratio: {ratio:.0f}")
print(f"Target relative standard deviation: {eps:.2f}")
print(f"One-segment variance, real part: {var_re:.1f} S^2")
print(f"One-segment variance, imaginary part: {var_im:.1f} S^2")
print(f"Averages needed, interior bin: {M}")
print(f"Averages needed, no amplifier noise: {averages_needed(0, 0, eps):.0f}")
print(f"Averages needed, zero or Nyquist bin: {var_end / eps**2:.0f}")
print(f"Averages needed, one channel, subtraction: {var_power / eps**2:.0f}")
print(f"Simulation: segments {per_batch * batches}, interior bins {bins}")
print(f"Simulation: mean cross-spectrum {full.mean():.4f} S")
print(f"Simulation: relative sd, all segments {sd_full:.4f}")
print(f"Simulation: relative sd, {per_batch} segments {sd_batch:.4f}")
print(f"Simulation: same, zero and Nyquist bins {sd_end:.4f}")
print(f"Simulation: same, mean of {bins} bins {sd_band:.4f}")
print(f"Simulation: fraction within one sd {inside:.4f}")
print(f"Temperature: {T:.0f} K")
print(f"Oxide thickness: {t_ox * 1e9:.1f} nm")
print(f"Channel width: {width * 1e6:.0f} um")
print(f"Channel length: {length * 1e6:.0f} um")
print(f"Mobility: {mobility * 1e4:.0f} cm2/Vs")
print(f"Gate overdrive: {overdrive:.2f} V")
print(f"Oxide capacitance: {c_ox * 100:.3f} uF/cm2")
print(f"Channel resistance: {R:.2f} ohm")
print(f"Device noise power density: {S:.3e} V^2/Hz")
print(f"Device noise voltage: {np.sqrt(S) * 1e9:.3f} nV/sqrt(Hz)")
print(f"Amplifier noise voltage: {e_amp * 1e9:.2f} nV/sqrt(Hz)")
print(f"Analysis frequency: {frequency / 1e3:.0f} kHz")
print(f"Segment length: {segment_time * 1e3:.0f} ms")
print(f"Bin spacing: {1 / segment_time:.0f} Hz")
print(f"Time for one bin: {total_time:.0f} s = {total_time / 3600:.2f} h")
print(f"Time with {band_bins} bins averaged: {total_time / band_bins:.0f} s")
print(f"Series resistance, both sides: {R_series:.2f} ohm")
print(f"Centroid assumed one nm deep, oxide equivalent: {t_extra * 1e9:.3f} nm")
print(f"M with series resistance: {M_series:.0f}")
print(f"M with inversion centroid at that depth: {M_centroid:.0f}")
print(f"M with both: {M_both:.0f}")
print(f"M at 10 K higher temperature, fixed resistance: {M_warm:.0f}")
print(f"Amplifier current noise: {i_amp * 1e15:.0f} fA/sqrt(Hz)")
print(f"Bias from current noise power: {bias_square:.2e} S")
print(f"Bias, full in-phase voltage-current coherence: {bias_coherent:.4f} S")
print(f"Amplifier coherence giving 0.01 S bias: {0.01 / ratio:.1e}")
print(f"Hooge parameter: {hooge:.0e}; drain offset: {v_drain * 1e3:.0f} mV")
print(f"Channel electrons: {carriers:.3e}")
print(f"1/f noise from drain offset at analysis frequency: {flicker:.2e} S")
print(f"Oxide barrier: {barrier:.1f} eV; mass: {mass / const.m_e:.2f} m_e")
print(f"Oxide voltage: {v_ox:.2f} V; attempt rate: {attempt:.0e} 1/s")
print(f"Oxide field: {v_ox / t_ox * 1e-8:.2f} MV/cm")
print(f"Gate tunnelling current: {gate_current:.1e} A")
print(f"Gate shot noise across channel: {gate_noise:.1e} S")
print(f"Input capacitance: {c_in * 1e12:.0f} pF; pole: {pole / 1e6:.0f} MHz")
print(f"Relative roll-off at analysis frequency: {rolloff:.1e}")
print("verified")
```

Running it gives:

```
Amplifier/device power ratio: 100
Target relative standard deviation: 0.10
One-segment variance, real part: 5101.0 S^2
One-segment variance, imaginary part: 5100.0 S^2
Averages needed, interior bin: 510100
Averages needed, no amplifier noise: 100
Averages needed, zero or Nyquist bin: 1020200
Averages needed, one channel, subtraction: 1020100
Simulation: segments 510100, interior bins 63
Simulation: mean cross-spectrum 1.0031 S
Simulation: relative sd, all segments 0.1098
Simulation: relative sd, 5101 segments 1.0082
Simulation: same, zero and Nyquist bins 1.4000
Simulation: same, mean of 63 bins 0.1398
Simulation: fraction within one sd 0.6878
Temperature: 300 K
Oxide thickness: 5.0 nm
Channel width: 100 um
Channel length: 1 um
Mobility: 300 cm2/Vs
Gate overdrive: 1.00 V
Oxide capacitance: 0.691 uF/cm2
Channel resistance: 48.27 ohm
Device noise power density: 7.996e-19 V^2/Hz
Device noise voltage: 0.894 nV/sqrt(Hz)
Amplifier noise voltage: 8.94 nV/sqrt(Hz)
Analysis frequency: 10 kHz
Segment length: 10 ms
Bin spacing: 100 Hz
Time for one bin: 5101 s = 1.42 h
Time with 50 bins averaged: 102 s
Series resistance, both sides: 4.00 ohm
Centroid assumed one nm deep, oxide equivalent: 0.333 nm
M with series resistance: 435731
M with inversion centroid at that depth: 448928
M with both: 387172
M at 10 K higher temperature, fixed resistance: 478040
Amplifier current noise: 10 fA/sqrt(Hz)
Bias from current noise power: 5.83e-07 S
Bias, full in-phase voltage-current coherence: 0.0108 S
Amplifier coherence giving 0.01 S bias: 1.0e-04
Hooge parameter: 1e-04; drain offset: 1 mV
Channel electrons: 4.311e+06
1/f noise from drain offset at analysis frequency: 2.90e-03 S
Oxide barrier: 3.1 eV; mass: 0.42 m_e
Oxide voltage: 1.25 V; attempt rate: 1e+14 1/s
Oxide field: 2.50 MV/cm
Gate tunnelling current: 1.6e-21 A
Gate shot noise across channel: 1.5e-18 S
Input capacitance: 30 pF; pole: 110 MHz
Relative roll-off at analysis frequency: 8.3e-09
verified
```
